\section*{Orthogonality and dipoles of energy-dependent-mass envelopes in a two-band model}

\section{A dipole that depends on the origin}

The strength of an intersubband line is proportional to $|z_{ij}|^2$, the squared matrix element of position between two subband states. Suppose the states of a coupled quantum well are found from a Schr\"odinger equation with an energy-dependent mass, each envelope is normalised to one, and $z_{32}$ is computed as the integral of $z$ times the two envelopes. For the structure treated below this gives $-1.69$ nm with the origin at the centre of the layers. With the origin 10 nm further to the left it gives $-1.55$ nm. The line strength has fallen by 17\,\% although nothing physical has changed.

The cause is a nonzero overlap. If $z$ is replaced by $z+a$, the matrix element changes by $a$ times the overlap of the two envelopes, and envelopes obtained with an energy-dependent mass are in general not orthogonal. They are one component of a two-component state. The missing valence component restores orthogonality, and it also fixes the normalisation that the dipole requires.

\section{The counter-example}

\subsection{Model and equation}

Let $z$ be the growth direction and let the in-plane wavevector be zero. The electron is described by a conduction envelope $f$ and a valence envelope $g$, which multiply the zone-centre Bloch functions of the two bands. With $p=-i\hbar\,d/dz$, band edges $E_c(z)$ and $E_v(z)$, and an interband velocity $v$ taken equal in all layers,
\begin{equation}
H=\begin{pmatrix}E_c & vp\\ vp & E_v\end{pmatrix},\qquad
H\begin{pmatrix}f\\ g\end{pmatrix}=E\begin{pmatrix}f\\ g\end{pmatrix}.
\label{H}
\end{equation}
Other bands and the free-electron kinetic energy are left out here; the effects of the split-off band and of the free-electron term are estimated near the end. The second row reads $vpf+E_vg=Eg$. For a conduction state $E>E_v(z)$ everywhere, so division is allowed:
\begin{equation}
g=\frac{v\,pf}{E-E_v}.
\label{g}
\end{equation}
Putting this into the first row, $E_cf+vpg=Ef$, gives
\begin{equation}
\left[p\,\frac{1}{2m(E,z)}\,p+E_c\right]f=Ef,\qquad
m(E,z)=\frac{E-E_v(z)}{2v^2}.
\label{mass}
\end{equation}
This is the energy-dependent-mass equation. At the band edge of a layer with gap $E_g=E_c-E_v$ the mass is $m^*=E_g/2v^2$, and above it $m(E)=m^*[1+(E-E_c)/E_g]$.

Since (\ref{H}) is a first-order system with finite coefficients, $f$ and $g$ are continuous at interfaces. By (\ref{g}) and (\ref{mass}), $g=pf/[2v\,m(E,z)]$, so continuity of $g$ is continuity of $f'/m(E,z)$. Far out in the barriers I place walls where $f=0$. The functions $f$ can then be chosen real, and it is convenient to write
\begin{equation}
g=-iu,\qquad u=\frac{\hbar v f'}{E-E_v},
\label{u}
\end{equation}
with $u$ real.

\subsection{Numbers}

The structure is a 6.0 nm well, a 1.5 nm barrier and a 3.5 nm well, between outer barriers of 12 nm that end at the walls. The gaps are 0.74 eV in the wells and 1.46 eV in the barriers, the conduction offset is 0.52 eV, and the well mass is $m^*=0.043\,m$, where $m$ without argument is the free-electron mass. Energies are counted from the conduction edge of the wells. Hence $E_v=-0.74$ eV in the wells and $0.52-1.46=-0.94$ eV in the barriers. With $\hbar^2/2m=0.0381$ eV\,nm$^2$,
\begin{equation}
\hbar v=\sqrt{\frac{E_g}{m^*/m}\,\frac{\hbar^2}{2m}}
=\sqrt{\frac{0.74\times0.0381}{0.043}}\ \text{eV\,nm}=0.81\ \text{eV\,nm}.
\end{equation}

Inside a layer (\ref{mass}) becomes $f''=-k^2f$ with
\begin{equation}
(\hbar v k)^2=(E-E_c)(E-E_v),
\label{k}
\end{equation}
so $f$ is a combination of sines and cosines in a well and of hyperbolic functions in a barrier. Starting from $f=0$ with positive slope at the left wall, a choice that fixes the signs of all overlaps and dipoles below, one carries $f$ and $f'/m(E,z)$ through the layers; the levels are the energies at which $f$ vanishes at the right wall. A numerical root search gives the three lowest:
\begin{center}
\begin{tabular}{cccc}
state & $E$ (meV) & $m(E)/m$ in well & $W$\\
1 & 95 & 0.0485 & 0.059\\
2 & 184 & 0.0537 & 0.097\\
3 & 333 & 0.0624 & 0.171
\end{tabular}
\end{center}
The mass of state 3, for example, is $0.043(1+0.333/0.74)=0.0624$. The last column is defined in Section~\ref{norm}.

Now normalise each $f$ alone to one and call the result $\tilde f$. Numerical integration gives
\begin{equation}
\int\tilde f_2\tilde f_3\,dz=0.0147,\qquad
\int z\tilde f_2\tilde f_3\,dz=-1.693\ \text{nm}
\end{equation}
with the origin at the centre. Moving the origin 10 nm to the left adds $10\times0.0147=0.147$ nm, which gives $-1.546$ nm. The ratio of squares is $(1.546/1.693)^2=0.83$, the loss of 17\,\% quoted above. For states 1 and 2 the overlap is $-0.022$, and the same shift changes the integral from $-1.71$ to $-1.93$ nm. An overlap of one or two per cent is thus enough to make the dipole ambiguous, because it is multiplied by a length that can exceed the dipole itself.

\section{The correct statement}

For the Hamiltonian (\ref{H}), with uniform $v$ and $f=0$ at the walls, states of different energy obey
\begin{equation}
\int(f_i^*f_j+g_i^*g_j)\,dz=0 .
\label{orth}
\end{equation}
The normalisation and the dipole matrix element are
\begin{equation}
\int(|f_i|^2+|g_i|^2)\,dz=1,\qquad
z_{ij}=\int z\,(f_i^*f_j+g_i^*g_j)\,dz .
\label{dip}
\end{equation}
The conduction overlap $S_{ij}=\int f_i^*f_j\,dz$ is by itself nonzero in general, but it can vanish in special cases.

\section{Proof of orthogonality}

\subsection{From the two-component Hamiltonian}

Let $\psi=(f,g)$. The band edges are real and cancel in the difference below. Because $(pg)^*=+i\hbar\,g^{*\prime}$, the remaining terms combine into a total derivative:
\begin{align}
&\int\left[\psi_i^\dagger H\psi_j-(H\psi_i)^\dagger\psi_j\right]dz\nonumber\\
&=-i\hbar v\int\left(f_i^*g_j'+g_i^*f_j'+g_i^{*\prime}f_j+f_i^{*\prime}g_j\right)dz\nonumber\\
&=-i\hbar v\left[f_i^*g_j+g_i^*f_j\right]_{\rm walls}=0 .
\end{align}
There are no contributions from the interfaces, since $f$ and $g$ are continuous, and each wall term contains a factor $f=0$. The left side equals $(E_j-E_i)\int\psi_i^\dagger\psi_j\,dz$, so (\ref{orth}) follows when $E_i\neq E_j$. Two independent states cannot share an energy: the first-order system is fixed by $f$ and $g$ at the left wall, where $f=0$, so only the scale of $g$ is free.

\subsection{From the mass equation}

The same result obtained from $f$ alone shows where the usual argument breaks. Write $B_i(z)=\hbar^2/2m(E_i,z)=(\hbar v)^2/(E_i-E_v)$. The equation for state $i$ is $-(B_if_i')'+E_cf_i=E_if_i$. Multiply by $f_j$ and integrate by parts; the boundary term vanishes:
\begin{equation}
\int B_if_i'f_j'\,dz+\int E_cf_if_j\,dz=E_iS_{ij}.
\label{weak}
\end{equation}
Exchange $i$ and $j$ and subtract. The potential terms cancel, but the kinetic terms do not, because each state has its own mass:
\begin{equation}
(E_i-E_j)S_{ij}=\int(B_i-B_j)f_i'f_j'\,dz .
\label{sub}
\end{equation}
For a mass independent of energy the right side is zero and orthogonality follows. Here
\begin{equation}
B_i-B_j=(\hbar v)^2\,\frac{E_j-E_i}{(E_i-E_v)(E_j-E_v)} ,
\end{equation}
and division by $E_i-E_j$ leaves, with (\ref{u}),
\begin{equation}
S_{ij}=-\int\frac{\hbar vf_i'}{E_i-E_v}\,\frac{\hbar vf_j'}{E_j-E_v}\,dz
=-\int u_iu_j\,dz .
\label{cancel}
\end{equation}
Since $g_i^*g_j=(iu_i)(-iu_j)=u_iu_j$, this is (\ref{orth}) again. The conduction overlap is minus the valence overlap. In the double well, with the normalisation (\ref{dip}), the pair 2--3 has conduction overlap $+0.0127$ and valence overlap $-0.0127$; the pair 1--2 has $-0.0205$ and $+0.0205$.

\subsection{When the conduction overlap vanishes}

In a structure symmetric about its centre, $f$ has definite parity and $u\propto f'/(E-E_v)$ has the opposite one. For two states of different parity both integrals in (\ref{cancel}) vanish. States of equal parity are not protected: for a single 10 nm well with the same barriers, the conduction overlap of states 1 and 3 is 0.027. A symmetric well examined through its 1--2 transition alone would therefore hide the overlap and the dependence on the origin. It does not remove the valence weight: in this well, normalising $f$ to one in formula (\ref{vel}) below still makes $z_{12}$ too large by 9\,\%.

The overlap also vanishes if both band edges are uniform between the walls. Then $f''=-k^2f$ with constant $k$, and the solutions are $\sin(n\pi z/L)$, $L$ being the distance between the walls and $z$ now counted from the left one. These are orthogonal although the mass depends on energy. Energy dependence alone is thus not sufficient for a nonzero overlap.

\section{Normalisation}
\label{norm}

Define the conduction and valence weights $C=\int f^2dz$ and $W=\int u^2dz$, with $C+W=1$. From (\ref{u}),
\begin{equation}
W=\int\frac{(\hbar v)^2f'^2}{(E-E_v)^2}\,dz .
\label{W}
\end{equation}
The norm can be read from the mass equation itself. Call the operator in (\ref{mass}) $h(E)=p\,v^2(E-E_v)^{-1}p+E_c$. Its derivative is $\partial h/\partial E=-p\,v^2(E-E_v)^{-2}p$, hence
\begin{equation}
\int f\left(1-\frac{\partial h}{\partial E}\right)f\,dz=C+W=1 .
\end{equation}

The valence weight also has a direct meaning. Shift $E_v$ rigidly by $\delta$, with $E_c$ and $v$ fixed. To first order a normalised eigenstate of a Hermitian Hamiltonian changes its energy by the mean of the perturbation, here $\delta\int|g|^2dz$. Therefore
\begin{equation}
\frac{dE}{dE_v}=W .
\label{HF}
\end{equation}
Solving the mass equation again with $E_v$ moved by $\pm1$ meV gives slopes 0.059, 0.097 and 0.171, equal to the weights in the table, which were found by integrating $u^2$.

The size of $W$ can be bounded. Setting $i=j$ in (\ref{weak}) gives $\int Bf'^2dz=EC-\int E_cf^2dz$, which is at most $EC$ because $E_c\ge0$. The integrand of (\ref{W}) is $Bf'^2/(E-E_v)$, and $E-E_v\ge E+E_g$ with $E_g$ the gap of the wells, so
\begin{equation}
W\le\frac{EC}{E+E_g}\quad\Longrightarrow\quad W\le\frac{E}{2E+E_g},
\label{bound}
\end{equation}
where the second form uses $C=1-W$. For state 3 the bound is $0.333/1.406=0.24$, against the actual 0.17. Equality holds in the uniform box. The difference comes from the barriers, where $E_c$ and $E-E_v$ are both larger than in the wells.

By the Cauchy--Schwarz inequality applied to (\ref{cancel}), $|S_{ij}|\le\sqrt{W_iW_j}$. If the gap grows at fixed band-edge mass and bounded level energies, $W$ tends to zero by (\ref{bound}), and the overlap with it. This is the parabolic limit, in which $f$ alone suffices. For states 2 and 3 the bound is $\sqrt{0.097\times0.171}=0.13$, ten times the actual overlap: a small overlap does not imply small valence weights.

\section{The dipole}

\subsection{Why position acts on both components}

The full wave function is $\Psi=f\,U_c+g\,U_v$, with $U_c$ and $U_v$ the Bloch functions, assumed the same in all layers. Multiplication by $z$ gives $(zf)U_c+(zg)U_v$, so it acts on each envelope separately. When the products of envelopes vary slowly over a unit cell, $U_c^*U_v$ averages to zero and $|U_c|^2$ and $|U_v|^2$ average to a constant, and (\ref{dip}) results. The dipole moment of the electron is $-ez_{ij}$. Moving the origin by $a$ adds $a$ times the integral in (\ref{orth}), which is zero, so this $z_{ij}$ does not depend on the origin.

For the double well the contributions in nm are
\begin{center}
\begin{tabular}{cccc}
pair & from $f_if_j$ & from $u_iu_j$ & $z_{ij}$\\
1--2 & $-1.573$ & $-0.110$ & $-1.683$\\
1--3 & $-1.107$ & $-0.072$ & $-1.179$\\
2--3 & $-1.465$ & $-0.206$ & $-1.671$
\end{tabular}
\end{center}
with the origin at the centre. The valence part supplies 12\,\% of $z_{23}$. The two parts separately depend on the origin; their sum does not.

\subsection{A formula containing the conduction envelope alone}

The commutator of position with (\ref{H}) follows from $[z,p]=i\hbar$. The band edges commute with $z$, so
\begin{equation}
[z,H]=i\hbar v\begin{pmatrix}0&1\\1&0\end{pmatrix}.
\end{equation}
Take its matrix element between $\psi_i$ and $\psi_j$. On the left $H$ acts to the right as $E_j$ and to the left as $E_i$; the latter is allowed because $z\psi_j$ also has $f=0$ at the walls. Thus
\begin{align}
(E_j-E_i)z_{ij}&=i\hbar v\int(f_ig_j+g_i^*f_j)\,dz\nonumber\\
&=\hbar v\int(f_iu_j-u_if_j)\,dz ,
\end{align}
using $g_j=-iu_j$ and $g_i^*=iu_i$. Finally $\hbar vu_j=B_jf_j'=\hbar^2f_j'/2m(E_j,z)$, so
\begin{equation}
z_{ij}=\frac{\hbar^2}{2(E_j-E_i)}\int\left[\frac{f_if_j'}{m(E_j,z)}-\frac{f_i'f_j}{m(E_i,z)}\right]dz .
\label{vel}
\end{equation}
No explicit $z$ appears, so the result is independent of the origin. For the double well it gives $-1.683$, $-1.179$ and $-1.671$ nm, as direct integration does.

Although (\ref{vel}) contains $f$ alone, it needs the norm $\int f^2dz=C$, not one. Using $\tilde f=f/\sqrt C$ instead gives
\begin{equation}
\frac{z_{ij}}{\sqrt{C_iC_j}} ,
\end{equation}
which is too large in magnitude. For states 2 and 3, $C_2C_3=0.903\times0.829=0.749$. The dipole becomes $-1.93$ nm, too large by 16\,\% of the correct value, and the line strength is too large by 34\,\%. For the pairs 1--2 and 1--3 the line strength is too large by 18\,\% and 28\,\%.

\subsection{Comparison of the two shortcuts}

With the origin at the centre, the integral of $z\tilde f_2\tilde f_3$ was $-1.693$ nm, only 1.3\,\% above the correct magnitude. Two errors oppose each other: the valence part is dropped, and the conduction part is enlarged by the wrong norm, $1.465/\sqrt{0.749}=1.693$. After the 10 nm shift the same integral is 7.5\,\% too small, so the agreement belongs to the chosen origin.

The uniform box allows this compensation to be followed by hand. Its first two states have $f_n=\sqrt{2C_n/L}\,\sin(n\pi z/L)$ and $u_n=\sqrt{2W_n/L}\,\cos(n\pi z/L)$. The products are
\begin{align}
2\sin\tfrac{\pi z}{L}\sin\tfrac{2\pi z}{L}&=\cos\tfrac{\pi z}{L}-\cos\tfrac{3\pi z}{L},\\
2\cos\tfrac{\pi z}{L}\cos\tfrac{2\pi z}{L}&=\cos\tfrac{\pi z}{L}+\cos\tfrac{3\pi z}{L}.
\end{align}
For odd $q$, $\int_0^Lz\cos(q\pi z/L)\,dz=-2L^2/(q\pi)^2$. Adding the two components gives
\begin{equation}
z_{12}=-\frac{16L}{9\pi^2}\left[\sqrt{C_1C_2}+\frac54\sqrt{W_1W_2}\right].
\end{equation}
For levels low compared with the gap, equality in (\ref{bound}) gives $W_n\approx E_n/E_g\propto n^2$. Put $W_1=w$ and $W_2=4w$. Then $\sqrt{C_1C_2}\approx1-\frac52w$ and $\frac54\sqrt{W_1W_2}=\frac52w$, so the bracket is one to first order in $w$. Here $\int z\tilde f_1\tilde f_2\,dz=-16L/9\pi^2$ is correct to that order, and independent of the origin, since the overlap vanishes. Formula (\ref{vel}) with $\tilde f$, by contrast, is already wrong by the factor $1+\frac52w$. Orthogonality of the conduction envelopes therefore does not justify normalising them to one in (\ref{vel}).

\section{The model and a real device}

The parameters are rough values for InGaAs wells and InAlAs barriers matched to InP, a system used for mid-infrared quantum cascade lasers. The gaps are room-temperature values, whereas common parameter sets pair the mass $0.043\,m$ with the low-temperature gap of about 0.82 eV; with gaps of 0.816 and 1.53 eV and the same mass the 3--2 transition lies 4 meV higher and $|z_{23}|$ is 2\,\% larger. The 3--2 transition, $333-184=149$ meV or 8.3~$\mu$m, lies in their working range. A uniform $v$ forces the barrier mass to $0.043\times1.46/0.74=0.085\,m$, somewhat above the roughly $0.075\,m$ of InAlAs. Lowering it to $0.075\,m$ by an energy-independent term in the barriers leaves the transition energy unchanged within 1 meV but raises $|z_{23}|$ by 5\,\%.

Two of the neglected terms were sized by diagonalising enlarged Hamiltonians in a basis of sines for $f$ and cosines for the valence envelopes, with the well mass at the band edge held at $0.043\,m$. Adding the free-electron term $p^2/2m$ to the conduction band raises the transition energy by 3 meV and $|z_{23}|$ by 1.6\,\%. Adding instead a split-off band 0.33 eV below the valence edge, with half the squared coupling of the upper valence band, raises them by 3 meV and 2.0\,\%. The conduction overlap remains 0.012 in both cases. Remote bands matter more: in common parameter sets for InGaAs they turn the free-electron term into about $-4.8\,p^2/2m$. Used in all layers, where it also raises the barrier mass to $0.106\,m$, this lowers the transition energy by 12 meV and $|z_{23}|$ by 8\,\%. Used in the wells, together with the split-off band and a barrier mass of $0.075\,m$, it gives 142 meV and a dipole 6\,\% larger than in the two-band model. The proof from a Hermitian Hamiltonian carries over, with a sum over all components, and (\ref{vel}) keeps its form: $1/m(E,z)$ is then the sum of the energy-independent term and the contributions of all valence bands, and the norm runs over all components.

The assumption a working laser breaks most plainly is zero bias. A field of 40 kV/cm that lowers the electron energy towards the narrow well raises the transition energy by 20 meV, to 169 meV, while $|z_{23}|$ falls by 1.1\,\% and the overlap becomes 0.014. The sign matters: the reversed field lowers the transition energy to 129 meV and raises $|z_{23}|$ by 6\,\%, and a reversed field of 80 kV/cm raises it by 18\,\%. A sheet of $10^{11}$ electrons per cm$^2$ produces a field change $4\pi en/\epsilon\approx13$ kV/cm for $\epsilon=14$, a third of that bias, so space charge can shift the energies too, by an amount that depends on where the donors sit. In a real cascade the outer barriers are also thin, and the states extend into neighbouring wells; this was not sized.

Temperature enters through the in-plane motion and the gap. An electron in state 3 with in-plane energy $k_BT=26$ meV at 300 K keeps its in-plane wavevector in the transition. For isotropic bands an in-plane wavevector $q$ adds $\hbar^2q^2/2m(E,z)$ to the operator $h(E)$. To first order, with the norm $C+W=1$, the level rises by the integral of this term times $f^2$, which with the well mass is $C\hbar^2q^2/2m(E)$. The in-plane mass is thus $m(E)/C$, and the line shifts by $k_BT[1-C_2m(E_3)/C_3m(E_2)]\approx-7$ meV. If cooling widens the gap by 0.06 eV through $E_v$ alone, at fixed $v$, (\ref{HF}) gives a shift of $-(0.171-0.097)\times60=-4$ meV.

The corrections to the dipole from the band model, two to eight per cent, are smaller than the 16\,\% error from the wrong norm in (\ref{vel}), and that error stays between 14 and 20\,\% in all the variants above. The effect of bias depends on its sign and size: one per cent at 40 kV/cm towards the narrow well, but as large as the normalisation error at 80 kV/cm in the opposite direction.

\section{If the mass law is empirical}

Sometimes $m(E,z)$ is a fitted function with no valence component specified. If $h(E)$ is Hermitian at each real $E$, the subtraction that led to (\ref{sub}) still gives
\begin{equation}
\int f_i^*\left[1-\frac{h(E_i)-h(E_j)}{E_i-E_j}\right]f_j\,dz=0 .
\end{equation}
As $E_j\to E_i$ the bracket becomes $1-\partial h/\partial E$, the weight in the norm. A generalised orthogonality therefore survives. The dipole does not follow from this relation alone: it needs an assumption on how position acts on the eliminated components. If $1/m(E,z)$ has the form met above, an energy-independent term plus poles at valence edges, and position acts on each component separately, then (\ref{vel}) with the norm $1-\partial h/\partial E$ gives $z_{ij}$ from $m(E,z)$ alone.
